\section*{Weibull Initiation Followed by Exponentially Distributed Growth: Early Failures of Thin Oxides}

\section{A short delay with a large effect}

Consider a gate oxide in which a breakdown spot must first form and then grow until its current reaches a failure criterion. Let formation follow a Weibull law of slope $1.2$ and scale $10\,000$~s, and let growth take $2000$~s on average. If formation alone counted as failure, 100 parts per million (ppm) of the devices would have failed after $4.64$~s. With growth included, that fraction is reached after $105.5$~s, which is $22.7$ times later. At 20~s the slope on a Weibull plot is $2.197$, nearly one unit above the slope of the formation law. Both facts follow from the behaviour of the growth-time distribution near zero.

\section{Assumptions and definitions}

Let $X$ be the initiation time and $Y$ the subsequent growth time. Final failure occurs at $T=X+Y$. Assume that $X$ and $Y$ are independent, with
\begin{align}
F_X(t)&=P(X\le t)=1-e^{-h(t)},\qquad h(t)=(t/\eta)^b,\\
G(s)&=P(Y\le s)=1-e^{-s/\tau},\qquad g(s)=G'(s)=\frac{e^{-s/\tau}}{\tau},
\end{align}
where $b,\eta,\tau>0$ and $t,s\ge0$. Write $F(t)=P(T\le t)$. The Weibull plot shows $W=\ln[-\ln(1-F)]$ against $\ln t$, and its local slope is
\begin{equation}
m(t)=\frac{dW}{d\ln t}=\frac{tF'(t)}{(1-F)[-\ln(1-F)]}.
\label{slope}
\end{equation}
For initiation alone $W=b\ln(t/\eta)$, so the slope is $b$ at all times.

The word ``exponential'' here describes how growth times are distributed among devices. It does not describe a current that rises exponentially in time. If every spot grew at one fixed rate between the same two currents, $Y$ would be a constant and the theorem below would not apply.

\section{The early-failure theorem}

\paragraph{Lemma 1.} The failure distribution satisfies
\begin{equation}
F(t)=\frac1\tau\int_0^t F_X(u)e^{-(t-u)/\tau}\,du,
\qquad \tau F'=F_X-F .
\label{conv}
\end{equation}

\emph{Proof.} A spot initiated at $u$ has finished growing by $t$ with probability $G(t-u)$. Hence $F(t)=\int_0^tF_X'(u)G(t-u)\,du$. Since $dG(t-u)/du=-g(t-u)$, integration by parts gives
\begin{equation}
F(t)=\big[F_X(u)G(t-u)\big]_{0}^{t}+\int_0^tF_X(u)g(t-u)\,du .
\end{equation}
The bracket vanishes because $G(0)=0$ and $F_X(0)=0$. This is the first result. To differentiate it, write $F=e^{-t/\tau}\tau^{-1}\int_0^tF_Xe^{u/\tau}du$. The prefactor contributes $-F/\tau$ and the upper limit contributes $F_X/\tau$, which gives the second result. It says that failures appear at rate $1/\tau$ from the fraction $F_X-F$ that has initiated but not yet failed.

\paragraph{Lemma 2.} For $x\ge0$, $x-x^2/2\le1-e^{-x}\le x$.

\emph{Proof.} Write $1-e^{-x}=\int_0^xe^{-z}dz$. Since $e^{-z}\le1$, the integral is at most $x$, which also shows $e^{-z}\ge1-z$. Using this in the integral gives at least $\int_0^x(1-z)dz=x-x^2/2$.

\paragraph{Theorem.} Define the early law
\begin{equation}
L(t)=\frac{t^{b+1}}{(b+1)\tau\eta^b}.
\label{law}
\end{equation}
Then, for all $t>0$,
\begin{equation}
L(t)\left[1-\frac{t}{(b+2)\tau}-\frac{b+1}{2(2b+1)}h(t)\right]
\le F(t)\le L(t),
\label{bounds}
\end{equation}
and $m(t)\to b+1$ as $t\to0$. To first order in $t/\tau$ and $h$,
\begin{equation}
m(t)\simeq b+1-\frac{t}{(b+2)\tau}
-\frac{b(b+1)}{2(2b+1)}h(t).
\label{mcorr}
\end{equation}

\emph{Proof of the bounds.} Put $x=h(u)$ and $y=(t-u)/\tau$. The integrand in Eq.~(\ref{conv}) is $(1-e^{-x})e^{-y}/\tau$. Because $1-e^{-x}\le x$ and $e^{-y}\le1$,
\begin{equation}
F(t)\le\frac1{\tau\eta^b}\int_0^tu^b\,du=L(t).
\end{equation}
For the lower bound, separate the effect of the exponential:
\begin{align}
(1-e^{-x})e^{-y}&=(1-e^{-x})-(1-e^{-x})(1-e^{-y})\nonumber\\
&\ge x-\frac{x^2}{2}-xy .
\end{align}
The integral of $x/\tau$ is $L$. The other two are
\begin{align}
\frac1{2\tau}\int_0^t h(u)^2du
&=\frac{t^{2b+1}}{2(2b+1)\tau\eta^{2b}}
=L\,\frac{b+1}{2(2b+1)}h(t),\\
\frac1{\tau^2\eta^b}\int_0^tu^b(t-u)\,du
&=\frac{t^{b+2}}{\tau^2\eta^b}
\left(\frac1{b+1}-\frac1{b+2}\right)
=L\,\frac{t}{(b+2)\tau}.
\end{align}
Subtracting them from $L$ proves Eq.~(\ref{bounds}).

\emph{Proof of the slope.} An asymptotic law for $F$ does not by itself license differentiation, so use the rate equation. It gives
\begin{equation}
\frac{tF'}{F}=\frac t\tau\left(\frac{F_X}{F}-1\right).
\label{logder}
\end{equation}
At early times $F_X/h\to1$ and $F/L\to1$, while $h/L=(b+1)\tau/t$. The right side therefore tends to $b+1$. Since $(1-F)[-\ln(1-F)]/F\to1$ as $F\to0$, Eq.~(\ref{slope}) has the same limit.

For the corrections, let $\epsilon=t/\tau$, $\alpha=1/(b+2)$ and $\beta=(b+1)/[2(2b+1)]$. Expanding the integrand to first order beyond $x$ gives $F=L(1-\alpha\epsilon-\beta h+\cdots)$, where the dots are of second order in $\epsilon$ and $h$. Also $F_X=h(1-h/2+\cdots)$ and $L=\epsilon h/(b+1)$. Equation~(\ref{logder}) becomes
\begin{align}
\frac{tF'}F&\simeq(b+1)\left(1-\frac h2\right)(1+\alpha\epsilon+\beta h)-\epsilon\nonumber\\
&\simeq b+1+[(b+1)\alpha-1]\epsilon+(b+1)(\beta-\tfrac12)h .
\end{align}
The brackets are
\begin{align}
(b+1)\alpha-1&=\frac{b+1-(b+2)}{b+2}=-\frac1{b+2},\\
\beta-\frac12&=\frac{b+1-(2b+1)}{2(2b+1)}=-\frac b{2(2b+1)} .
\end{align}
The denominator in Eq.~(\ref{slope}) is $F(1-F/2+\cdots)$. Since $F$ is of order $\epsilon h$, it changes the slope at second order. Equation~(\ref{mcorr}) follows.

\paragraph{Remark: where the extra power comes from.} The early law factors as
\begin{equation}
L(t)=h(t)\,\frac{t}{(b+1)\tau}.
\end{equation}
The first factor is the fraction initiated by $t$. In the power-law region, the mean initiation time among those devices is $\int_0^tu\,bu^{b-1}du/t^b=bt/(b+1)$. They have had, on average, $t/(b+1)$ left for growth. Multiplication by the growth-time density at zero, $1/\tau$, gives the second factor. The extra power of time is the shrinking time available for growth.

\paragraph{Remark: two exponential stages.} For $b=1$ and $\eta\ne\tau$, the integral gives
\begin{equation}
F=1-\frac{\eta e^{-t/\eta}-\tau e^{-t/\tau}}{\eta-\tau}
=\frac{t^2}{2\eta\tau}\left[1-\frac t3\left(\frac1\eta+\frac1\tau\right)+\cdots\right].
\end{equation}
The result is symmetric in $\eta$ and $\tau$, as it must be when both stages are exponential, and its correction agrees with the bracket in Eq.~(\ref{bounds}).

\section{Lifetime and area}

\paragraph{Corollary.} For a small failed fraction $p$ whose lifetime lies in the early region,
\begin{equation}
t_p\simeq[(b+1)\tau\eta^bp]^{1/(b+1)} .
\label{life}
\end{equation}
This is $L(t_p)=p$ solved for $t_p$. Initiation alone gives $t_i\simeq\eta p^{1/b}$, so $\eta^bp=t_i^b$ and
\begin{equation}
\frac{t_p}{t_i}\simeq\left[\frac{(b+1)\tau}{t_i}\right]^{1/(b+1)} .
\label{gain}
\end{equation}
The relevant comparison is between $\tau$ and the early initiation time $t_i$, not between $\tau$ and $\eta$. The formula requires $t_p\ll\tau$, hence $t_i\ll\tau$; when $\tau$ is comparable to $t_i$ it underestimates the gain and can even fall below one, while the true gain never does.

If the area is multiplied by $N$ and initiation is uniform and independent over it, then $h$ becomes $Nh$, equivalent to $\eta\to\eta N^{-1/b}$. With the growth law held fixed, Eq.~(\ref{life}) gives $t_p\propto N^{-1/(b+1)}$. The area exponent thus changes together with the slope.

\paragraph{Several spots.} A larger area can contain several growing spots, and the first to initiate need not finish first. Let initiations form a Poisson process with mean number $h(t)$ by time $t$, and let their growth times be independent. The mean number of spots finished by $t$ is
\begin{equation}
\Lambda(t)=\int_0^th'(u)G(t-u)\,du
=\int_0^th(u)\frac{e^{-(t-u)/\tau}}\tau\,du ,
\end{equation}
by the same integration by parts as before. Given $n$ initiations, each is unfinished with probability $1-\Lambda/h$. Averaging over $n$,
\begin{equation}
P(\text{no failure})=\sum_{n=0}^\infty e^{-h}\frac{h^n}{n!}
\left(1-\frac\Lambda h\right)^n=e^{-\Lambda}.
\end{equation}
Since $\Lambda/L\to1$ as $t\to0$, the early law is unchanged. Its first correction does change: now $W=\ln\Lambda$ with $\Lambda\simeq L[1-t/((b+2)\tau)]$, so the term in $h$ of Eq.~(\ref{mcorr}) is absent. For the example, allowing further spots multiplies $F$ by $1.0028$ at 200~s and by $1.0257$ at 2000~s. A simulation of one million devices, with up to six spots each, agreed with both the one-spot and several-spot distributions at these two times within four standard errors. That margin is 20\% of $F$ at 200~s and 1.8\% at 2000~s, so the simulation cannot separate the two distributions at the earlier time and only just does so at the later one.

\section{Worked example}

Take $b=1.2$, $\eta=10\,000$~s and $\tau=2000$~s. At $t=200$~s the two factors of the early law are
\begin{align}
h&=(0.02)^{1.2}=0.00915,\qquad
\frac t{(b+1)\tau}=\frac{200}{4400}=0.0455,\\
L&=4.157\times10^{-4}.
\end{align}
Numerical integration gives $F=4.018\times10^{-4}$, between the lower bound $4.015\times10^{-4}$ and $L$. The early law is 3.5\% too high relative to $F$. Equation~(\ref{mcorr}) gives a slope of $2.165$, against $2.166$ found numerically.

For $p=10^{-4}$, Eq.~(\ref{life}) gives $104.7$~s and the numerical lifetime is $105.5$~s. With $t_i=4.64$~s, Eq.~(\ref{gain}) gives $(4400/4.64)^{1/2.2}\simeq22.6$, which explains the gain quoted at the start. If only the first spot is followed, a tenfold area multiplies this lifetime by $0.350$, against $10^{-1/2.2}=0.351$ from the early law.

The numbers of this section follow the first spot only. The slope falls to $2.1$, one tenth below its limit, at 609~s (at 677~s if several spots compete). By then $F=4.34\times10^{-3}$, or one expected failure among 231 devices. A sample of a few tens of devices would mostly probe later times, where the slope is lower: $1.918$ at 2000~s and $1.483$ at 10\,000~s.

This curvature matters for extrapolation. At 10\,000~s, $F=0.527$ and $W=\ln[-\ln(0.473)]=-0.289$. At 100~ppm, $W=-9.210$. A straight line of slope $1.483$ through the later point would predict
\begin{equation}
t=10\,000\,\exp\left(-\frac{9.210-0.289}{1.483}\right)\ \text{s}\simeq24\ \text{s}.
\end{equation}
The model's lifetime is about four times longer. With several spots competing, the values at 10\,000~s become $F=0.538$ and slope $1.468$, and the line predicts 22~s, while the 100~ppm lifetime hardly moves. Using this extra lifetime in design requires evidence that the growth distribution keeps its assumed form at short times.

\section{When the slope is not $b+1$}

\paragraph{Fast growth.} Suppose $\tau\ll t\ll\eta$. Put $s=t-u$ in Eq.~(\ref{conv}). The exponential confines $s$ to a few $\tau$, so $F_X(t-s)\simeq F_X(t)-sF_X'(t)$. The mean of $s$ is $\tau$, apart from terms of relative size $(t/\tau)e^{-t/\tau}$. With $F_X'=h'e^{-h}$,
\begin{align}
1-F&\simeq e^{-h}(1+\tau h'),\\
-\ln(1-F)&\simeq h-\tau h'=h\left(1-\frac{b\tau}t\right),\\
m&\simeq b+\frac{b\tau}t .
\end{align}
The last line uses $\ln(1-b\tau/t)\simeq-b\tau/t$, whose derivative with respect to $\ln t$ is $+b\tau/t$. For $b=1.2$, $\eta=10\,000$~s, $\tau=0.10$~s and $t=10$~s this gives $1.212$; the numerical slope is $1.2121$. The main example has $\tau/\eta=0.2$, too large for a distinct region of this kind.

\paragraph{Growth density that vanishes at zero.} Let growth consist of two successive exponential steps, each of mean $\theta$. Then $g(s)=se^{-s/\theta}/\theta^2$, which starts at zero. At early times
\begin{equation}
F\simeq\frac1{\theta^2\eta^b}\int_0^tu^b(t-u)\,du
=\frac{t^{b+2}}{(b+1)(b+2)\theta^2\eta^b}.
\end{equation}
Because $g(0)=0$, differentiation of the convolution gives $F'=\int_0^tF_X(u)g'(t-u)du$. With $g'(0)=1/\theta^2$, this tends to $t^{b+1}/[(b+1)\theta^2\eta^b]$, so $tF'/F\to b+2$. For $\theta=2000$~s the numerical slope at 2~s is $3.1995$, close to $3.2$. The extra slope therefore measures how the growth-time density begins, not merely that growth takes time.

\paragraph{A minimum growth time.} If every growth time is lengthened by $t_0$, the distribution becomes $F(t-t_0)$ for $t>t_0$ and zero before. The chain rule gives
\begin{equation}
m_{\rm delay}(t)=\frac t{t-t_0}\,m(t-t_0).
\end{equation}
This diverges as $t$ approaches $t_0$ from above. Slope $b+1$ is then an approximation within the window $t_0\ll t\ll\tau$, with $h\ll1$, and not the limit of the very first failures. A constant growth time has no such window: its slope is $bt/(t-t_0)$.

\section{The model beside a real oxide}

The parameters are chosen to illustrate gradual breakdown in a $1.5$~nm SiO$_2$ gate oxide of area $1\ \mu\mathrm{m}^2$ at $2.2$~V and 398~K. The nominal field, voltage divided by thickness, is $14.7$~MV/cm. This is an accelerated stress, not a normal operating field, and the division ignores voltage dropped in the electrodes. The times are model inputs, not measurements. One assumption at risk is that growth times extend down to zero, since a current needs some time to rise. Assume a tunnelling leakage of $100$~A/cm$^2$, hence $1\ \mu$A over the device, a failure current of $100\ \mu$A, and a fastest current e-fold time of 5~s. If the spot starts at that background current, $t_0=5\ln100=23.0$~s; a spot that starts at a smaller current needs longer. Adding 23.0~s to every growth time raises the 100~ppm lifetime from $105.5$ to $128.5$~s. At 200~s it multiplies $F$ by $0.767$ and raises the slope from $2.166$ to $2.452$, the largest slope change among the neglected effects computed here at that time. With this delay the slope is within $0.1$ of $b+1$ only from about 340 to 970~s; at the 100~ppm lifetime it is about $2.66$, outside the window $t_0\ll t\ll\tau$.

\paragraph{Voltage spread.} Let both $\eta$ and $\tau$ vary as $V^{-44}$, a rough assumed exponent, and let $\ln V$ have a normal spread of 1\%. Both times then share a factor $q$ whose logarithm has standard deviation $\sigma=0.44$, and a device with factor $q$ fails according to $F(t/q)$. With $\ln q=\sigma z$ and $c=(b+1)\sigma$, completing the square gives the early multiplier
\begin{align}
\langle q^{-(b+1)}\rangle
&=\int_{-\infty}^{\infty}\frac{e^{-z^2/2-cz}}{\sqrt{2\pi}}\,dz\nonumber\\
&=e^{c^2/2}\int_{-\infty}^{\infty}\frac{e^{-(z+c)^2/2}}{\sqrt{2\pi}}\,dz=e^{c^2/2}.
\end{align}
Here it equals $1.598$. At 200~s the computed multiplier is $1.561$ and the slope is $2.143$. The spread makes initiation and growth correlated across the population, yet mainly changes the prefactor at this time.

\paragraph{Temperature and heating.} If both stages have an assumed activation energy of $0.6$~eV, a temperature 5~K higher shortens both times by a factor $1.242$. It multiplies $F$ at 200~s by $1.599$ and reduces the 100~ppm lifetime to $105.5/1.242\simeq85$~s.

The spot also heats itself. At the failure current its power is $2.2\ \mathrm V\times100\ \mu\mathrm A=220\ \mu$W. For a disc of radius $a=10$~nm on a half-space of conductivity $\kappa=100$~W/(m\,K), the spreading resistance $1/(4\kappa a)$ gives a rise of 55~K; an equal second path into the gate electrode would halve it. Such diffusive values are probably too low: in silicon, phonons typically travel farther than this radius between collisions, so heat escapes less easily than ordinary diffusion predicts. Heating can accelerate late growth, so $\tau$ must refer to the complete growth time, heating included, up to the stated current. At $0.6$~eV a rise of 55~K would speed growth about eightfold at the failure current and much less at lower currents, so the net shortening depends on how the current rises and is not computed here. As an illustration, if that mean were halved with the exponential form kept, $F$ at 200~s would rise by a factor $1.940$, close to the factor 2 of the early law. A change in the form of the distribution could alter the slope as well. The numerical output lists the inputs and main results of these estimates.

\section*{Computed values}
\begin{verbatim}
Oxide thickness: 1.5 nm; area: 1.0 um2
Voltage: 2.2 V; temperature: 398 K
Nominal field V/thickness: 14.7 MV/cm
Initiation slope b: 1.2; scale eta: 10000 s
Mean growth time tau: 2000 s
t = 20 s: F = 2.6144e-06, early law = 2.6231e-06, slope = 2.197
t = 200 s: F = 4.0184e-04, early law = 4.1573e-04, slope = 2.166
t = 2000 s: F = 4.6982e-02, early law = 6.5889e-02, slope = 1.918
t = 10000 s: F = 5.2710e-01, early law = 2.2727e+00, slope = 1.483
Lower bound on F at 200 s: 4.0151e-04
Early slope formula at 200 s: 2.165
Failed fraction for lifetime: 100 ppm
Lifetime, initiation only: 4.64 s
Lifetime, both stages, numerical: 105.5 s
Lifetime, both stages, early law: 104.7 s
Lifetime gain from growth: 22.7 times
Slope is b+0.9 at: 609 s, where F = 4.338e-03
Devices per expected failure by then: 231
Tenfold area, lifetime ratio: 0.3498 numerical, 0.3511 early law
Fast growth check: tau = 0.10 s, t = 10 s, slope = 1.2121
Gamma growth of shape 2: slope at 2 s = 3.1995
Several spots, F ratio at 200 s: 1.0028
Several spots, F ratio at 2000 s: 1.0257
Assumed tunnelling leakage density: 100 A/cm2
Background current: 1.0 uA; failure current: 100 uA
Assumed fastest e-fold time of current: 5.0 s
Minimum growth time: 23.0 s
With it at 200 s: F ratio = 0.767, slope = 2.452
With it, 100 ppm lifetime: 128.5 s
Assumed voltage exponent: 44; voltage spread: 1 %
Voltage spread, F ratio at 200 s: 1.561; early limit: 1.598
Voltage spread, slope at 200 s: 2.143
Assumed activation energy: 0.6 eV
Temperature 5 K higher: times shorter by 1.242, F ratio at 200 s = 1.599
Assumed conductivity: 100 W/(m K); spot radius: 10 nm
Spot heating at failure current: 55 K
If tau is halved, F ratio at 200 s: 1.940
\end{verbatim}
